# Why compensation typically raises the donor density needed for metallic conduction: verification in Python

```python
"""Compensation and the metal-insulator transition of a donor band.

Result under test: with donor density N, acceptor density K*N and electron
density n = (1-K)*N, and with Thomas-Fermi screening, a metal that fails at a
fixed ratio (rms random potential gamma)/(Fermi energy E_F) needs a donor
density larger by
    (1+K)^2/(1-K)^3   for uncorrelated charged impurities,
    1/(1-K)           if every acceptor forms a tight neutral pair with a donor.
Exact Hubbard rings show that a hole conducts in a clean ring but is trapped by
the acceptor that created it, modelled here as an energy shift of the nearest
site only. A box of random screened charges separates the effect of charge from
the effect of filling.
Units: nm, meV, nm^-3 for silicon; effective atomic units where stated.
"""
from itertools import combinations
from math import gamma as gamma_function
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf, fci

rng = np.random.default_rng(12)

# ---------------- silicon, rough material parameters ----------------
KAPPA, VALLEYS = 11.7, 6
M_LONG, M_TRANS = 0.92, 0.19
mass = (M_LONG * M_TRANS**2) ** (1 / 3)
mass_cond = 3 / (1 / M_LONG + 2 / M_TRANS)
H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e21      # meV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0 * KAPPA) * 1e12  # meV nm
bohr = 2 * H2M / (mass * COUL)
hartree = COUL / bohr
CM3 = 1e-21                                                # cm^-3 -> nm^-3


# ---------------- donor hopping and on-site repulsion ----------------
def hopping_formula(x):
    """Half the two-centre level splitting at distance x (atomic units)."""
    return 2 / np.e * x * np.exp(-x)


def hopping_computed(x):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, x)]], unit="Bohr",
                charge=1, spin=1, basis="aug-cc-pvtz", verbose=0)
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    levels = eigh(h, mol.intor("int1e_ovlp"), eigvals_only=True)
    return (levels[1] - levels[0]) / 2


def onsite_repulsion(basis):
    """E(two electrons) + E(none) - 2 E(one) for a hydrogenic centre."""
    mol = gto.M(atom="H 0 0 0", charge=-1, spin=0, basis=basis, verbose=0)
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    one = eigh(h, mol.intor("int1e_ovlp"), eigvals_only=True)[0]
    mean_field = scf.RHF(mol).run()
    return fci.FCI(mean_field).kernel()[0] - 2 * one


N_ins = 1e18 * CM3
spacing = N_ins ** (-1 / 3)
t_formula = hopping_formula(spacing / bohr)
t_numeric = hopping_computed(spacing / bohr)
assert abs(t_formula / t_numeric - 1) < 0.12   # leading large-distance form
U_au = onsite_repulsion("aug-cc-pvqz")
assert abs(U_au - onsite_repulsion("aug-cc-pvtz")) < 3e-3
t_meV, U_meV = t_numeric * hartree, U_au * hartree
attraction = COUL / spacing


# ---------------- exact Hubbard ring with flux ----------------
SITES = 6


def one_spin(n, theta):
    states = [sum(1 << i for i in c) for c in combinations(range(SITES), n)]
    index = {s: i for i, s in enumerate(states)}
    hop = np.zeros((len(states),) * 2, complex)
    for s in states:
        for i in range(SITES):
            j = (i + 1) % SITES
            if s >> i & 1 and not s >> j & 1:
                sign = (-1) ** (n - 1) if j == 0 else 1
                new = s ^ (1 << i) ^ (1 << j)
                hop[index[new], index[s]] -= sign * np.exp(1j * theta / SITES)
    occ = np.array([[s >> i & 1 for i in range(SITES)] for s in states])
    return hop + hop.conj().T, occ


def ring_energy(up, down, U, site_energy, theta):
    hu, ou = one_spin(up, theta)
    hd, od = one_spin(down, theta)
    diagonal = (U * ou @ od.T + site_energy
                * (ou[:, :1] + od[:, 0][None, :])).ravel()
    h = np.kron(hu, np.eye(len(hd))) + np.kron(np.eye(len(hu)), hd)
    return np.linalg.eigvalsh(h + np.diag(diagonal))[0]


def stiffness(up, down, U, site_energy):
    """Second flux derivative of the energy at the best flux, in units of t."""
    grid = np.arange(31) * np.pi / 30
    energy = [ring_energy(up, down, U, site_energy, x) for x in grid]
    best, step = grid[int(np.argmin(energy))], 0.03
    e = [ring_energy(up, down, U, site_energy, best + s * step)
         for s in (-1, 0, 1)]
    return abs(e[0] - 2 * e[1] + e[2]) / step**2


U_t, V_t = U_meV / t_meV, attraction / t_meV
stiff_half = stiffness(3, 3, U_t, 0.0)
stiff_hole = stiffness(3, 2, U_t, 0.0)
stiff_trap = stiffness(3, 2, U_t, V_t)
assert stiff_hole > 10 * stiff_half
assert stiff_hole > 10 * stiff_trap


# ---------------- metallic side, from the definitions ----------------
def k_fermi(n):
    return (3 * np.pi**2 * n / VALLEYS) ** (1 / 3)


def e_fermi(n):
    return H2M / mass * k_fermi(n) ** 2


def screening_wavevector(n):
    dn = 1e-4 * n
    density_of_states = 2 * dn / (e_fermi(n + dn) - e_fermi(n - dn))
    return np.sqrt(4 * np.pi * COUL * density_of_states)


def rms_potential(N_charge, n):
    q = screening_wavevector(n)
    integral = quad(lambda x: 4 * np.pi * np.exp(-2 * x), 0, np.inf)[0] / q
    return COUL * np.sqrt(N_charge * integral)


def rms_smoothed(N_charge, n):
    """Only wavevectors below 2 k_F."""
    q = screening_wavevector(n)
    top = 2 * k_fermi(n) / q
    integral = quad(lambda x: 8 * x**2 / (x**2 + 1) ** 2, 0, top)[0] / q
    return COUL * np.sqrt(N_charge * integral)


def threshold_factor(K, charges_per_donor, rms, N0):
    target = rms(N0, N0) / e_fermi(N0)

    def mismatch(log_factor):
        N = N0 * np.exp(log_factor)
        n = (1 - K) * N
        return np.log(rms(charges_per_donor * N, n) / e_fermi(n) / target)
    return np.exp(brentq(mismatch, -3, 14))


N_ref = 4e18 * CM3
K_list = (0.1, 0.2, 0.5)
factors = []
for K in K_list:
    random_factor = threshold_factor(K, 1 + K, rms_potential, N_ref)
    paired_factor = threshold_factor(K, 1 - K, rms_potential, N_ref)
    assert abs(random_factor / ((1 + K) ** 2 / (1 - K) ** 3) - 1) < 1e-5
    assert abs(paired_factor * (1 - K) - 1) < 1e-5
    factors.append((K, paired_factor, random_factor))
smooth_factor = threshold_factor(0.2, 1.2, rms_smoothed, N_ref)
assert smooth_factor > 1

# direction for the smoothed potential: up with K, down with donor density
table = np.array([[rms_smoothed((1 + K) * N, (1 - K) * N)
                   / e_fermi((1 - K) * N) for K in np.linspace(0, 0.8, 9)]
                  for N in np.geomspace(2e18, 1e20, 9) * CM3])
assert np.all(np.diff(table, axis=1) > 0)
assert np.all(np.diff(table, axis=0) < 0)

# variance of random screened charges; lengths in screening lengths
density, r_min, r_max, samples = 0.05, 0.3, 6.0, 30000
counts = rng.poisson(density * 4 * np.pi / 3 * r_max**3, samples)
r = r_max * rng.random(counts.sum()) ** (1 / 3)
sign = np.where(rng.random(r.size) < 2 / 3, -1.0, 1.0)
v = np.where(r > r_min, sign * np.exp(-r) / r, 0.0)
potential = np.bincount(np.repeat(np.arange(samples), counts), v, samples)
variance_mc = potential.var()
variance_law = 2 * np.pi * density * (np.exp(-2 * r_min) - np.exp(-2 * r_max))
assert abs(variance_mc / variance_law - 1) < 0.05   # sampling error

# overlap of two screened potentials a distance d apart (bipolar coordinates)
for d in (0.4, 1.5):
    args = dict(epsabs=1e-9, epsrel=1e-9)
    inner = dblquad(lambda y, x: np.exp(-x - y), 0, d,
                    lambda x: d - x, lambda x: d + x, **args)[0]
    outer = dblquad(lambda y, x: np.exp(-x - y), d, 30,
                    lambda x: x - d, lambda x: x + d, **args)[0]
    overlap = 2 * np.pi / d * (inner + outer)
    assert abs(overlap / (2 * np.pi * np.exp(-d)) - 1) < 1e-6


# ---------------- Born mean free path ----------------
def kfl_formula(N, K):
    x = k_fermi((1 - K) * N) * bohr
    b = np.pi * x / VALLEYS
    return (1.5 * np.pi / VALLEYS * x**2 * (1 - K) / (1 + K)
            / (np.log1p(b) - b / (1 + b)))


def kfl_quadrature(N, K):
    n = (1 - K) * N
    k, q = k_fermi(n), screening_wavevector(n)

    def weighted_cross_section(angle):
        transfer2 = (2 * k * np.sin(angle / 2)) ** 2
        amplitude = 2 / bohr / (transfer2 + q**2)
        return (2 * np.pi * np.sin(angle) * (1 - np.cos(angle))
                * amplitude**2)
    return k / ((1 + K) * N * quad(weighted_cross_section, 0, np.pi)[0])


N_met = 8e18 * CM3
for K in (0.0, 0.5):
    assert abs(kfl_formula(N_met, K) / kfl_quadrature(N_met, K) - 1) < 1e-5
assert kfl_formula(N_met, 0.5) < kfl_formula(N_met, 0)

# ---------------- quantum control: charge versus filling ----------------
# One valley, effective atomic units, plane waves in a periodic cube.
axis = np.arange(-4, 5)
waves = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
waves = waves[(waves**2).sum(1) <= 20]
difference = waves[:, None, :] - waves[None, :, :] + 8
m = np.arange(-8, 9)
m2 = (m[:, None, None] ** 2 + m[None, :, None] ** 2 + m[None, None, :] ** 2)
BOX_DENSITY, BOX_DONORS, TWIST = 0.15, 120, 0.3
side = (BOX_DONORS / BOX_DENSITY) ** (1 / 3)


def twist_response(electrons, donors, acceptors):
    """Mean level shift near E_F under a boundary twist / level spacing."""
    kf = (3 * np.pi**2 * electrons / side**3) ** (1 / 3)
    charge = np.r_[np.ones(donors), -np.ones(acceptors)]
    place = rng.random((3, charge.size))
    px, py, pz = (np.exp(-2j * np.pi * np.outer(m, c)) for c in place)
    structure = np.einsum("aj,bj,cj->abc", px * charge, py, pz)
    unit = 2 * np.pi / side
    v_q = (-4 * np.pi / side**3 * structure
           / (unit**2 * m2 + 4 * kf / np.pi))
    v_matrix = v_q[difference[..., 0], difference[..., 1], difference[..., 2]]
    levels = []
    for theta in (0.0, TWIST):
        k = unit * (waves + np.array([theta / (2 * np.pi), 0, 0]))
        levels.append(np.linalg.eigvalsh(
            v_matrix + np.diag((k**2).sum(1) / 2)))
    f, w = electrons // 2, 6
    shift = np.abs(levels[1] - levels[0])[f - w:f + w].mean()
    return shift / ((levels[0][f + w] - levels[0][f - w]) / (2 * w))


cases = {"full": (120, 120, 0), "compensated": (48, 120, 72),
         "same n": (48, 48, 0)}
response = {name: np.array([twist_response(*c) for _ in range(12)])
            for name, c in cases.items()}
mean = {name: x.mean() for name, x in response.items()}
error = {name: x.std(ddof=1) / np.sqrt(x.size) for name, x in response.items()}
assert mean["compensated"] < 0.7 * mean["same n"]
assert mean["compensated"] < 0.7 * mean["full"]

# ---------------- printed results ----------------
print(f"Si inputs (rough): kappa {KAPPA}, valleys {VALLEYS}")
print(f"masses: long {M_LONG}, trans {M_TRANS}, DOS {mass:.4f} m_e")
print(f"effective Bohr radius {bohr:.3f} nm, Hartree {hartree:.2f} meV")
print("-- insulating side, N_D = 1e18 cm^-3")
print(f"donor spacing {spacing:.2f} nm = {spacing / bohr:.3f} Bohr radii")
print(f"hopping: computed {t_meV:.3f}, formula "
      f"{t_formula * hartree:.3f} meV")
print(f"on-site U {U_au:.4f} eff. Hartree = {U_meV:.2f} meV")
print(f"acceptor attraction {attraction:.2f} meV")
print(f"U/t {U_t:.2f}, attraction/t {V_t:.2f}")
print(f"ring stiffness/t, half filled   {stiff_half:.3e}")
print(f"ring stiffness/t, one free hole {stiff_hole:.3e}")
print(f"ring stiffness/t, hole+acceptor {stiff_trap:.3e}")
print("-- metallic side, N_D = 8e18 cm^-3")
for K in (0.0, 0.5):
    n, Ni = (1 - K) * N_met, (1 + K) * N_met
    g, gs, ef = rms_potential(Ni, n), rms_smoothed(Ni, n), e_fermi(n)
    q = screening_wavevector(n)
    print(f"K={K}: n {n / CM3:.2e}, charges {Ni / CM3:.2e} cm^-3")
    print(f"  E_F {ef:.2f} meV, screening length {1 / q:.3f} nm")
    print(f"  gamma {g:.2f} meV, gamma/E_F {g / ef:.3f}")
    print(f"  smoothed gamma {gs:.2f} meV, ratio {gs / ef:.3f}")
    print(f"  Born k_F l {kfl_formula(N_met, K):.2f}")
    print(f"  charges per screening sphere {Ni * 4 * np.pi / 3 / q**3:.4f}")
print(f"-- threshold, rough N_c(0) = {N_ref / CM3:.1e} cm^-3")
for K, paired, uncorrelated in factors:
    print(f"K={K}: factor paired {paired:.3f}, random {uncorrelated:.3f}")
    print(f"  N_c {paired * N_ref / CM3:.2e} to "
          f"{uncorrelated * N_ref / CM3:.2e} cm^-3")
print(f"K=0.2, smoothed-potential factor {smooth_factor:.1f}")
print(f"variance test: simulated/law {variance_mc / variance_law:.4f}")
print("-- twist response / level spacing (one valley, model box)")
print(f"box: N_D a^3 {BOX_DENSITY}, side {side:.2f} a, twist {TWIST} rad")
for name, (electrons, donors, acceptors) in cases.items():
    print(f"{electrons} el, {donors} don, {acceptors} acc: "
          f"{mean[name]:.3f} +- {error[name]:.3f}")
print("-- neglected effects")
n_half = 0.5 * N_met
for T in (4.2, 300.0):
    kT = const.k * T / const.e * 1e3
    print(f"kT/E_F at {T} K, K=0.5: {kT / e_fermi(n_half):.3f}")
print(f"Bohr radius with conductivity mass {bohr * mass / mass_cond:.3f} nm")
E_real = 45.0
bohr_real = np.sqrt(H2M / (mass * E_real))
t_real = hopping_formula(spacing / bohr_real) * 2 * E_real
print(f"donor level: model {hartree / 2:.1f}, real (rough) {E_real:.0f} meV")
print(f"hopping with the real level {t_real:.3f} meV")
d_near = gamma_function(4 / 3) / (4 * np.pi * N_met / 3) ** (1 / 3)
q_half = screening_wavevector(n_half)
pair_ratio = np.sqrt((0.5 + 1.0 * (1 - np.exp(-q_half * d_near))) / 1.5)
print(f"pairs at {d_near:.2f} nm, K=0.5: gamma times {pair_ratio:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Si inputs (rough): kappa 11.7, valleys 6
masses: long 0.92, trans 0.19, DOS 0.3214 m_e
effective Bohr radius 1.926 nm, Hartree 63.90 meV
-- insulating side, N_D = 1e18 cm^-3
donor spacing 10.00 nm = 5.192 Bohr radii
hopping: computed 1.294, formula 1.358 meV
on-site U 0.4728 eff. Hartree = 30.21 meV
acceptor attraction 12.31 meV
U/t 23.35, attraction/t 9.51
ring stiffness/t, half filled   1.345e-04
ring stiffness/t, one free hole 6.951e-02
ring stiffness/t, hole+acceptor 4.935e-05
-- metallic side, N_D = 8e18 cm^-3
K=0.0: n 8.00e+18, charges 8.00e+18 cm^-3
  E_F 13.74 meV, screening length 0.861 nm
  gamma 25.60 meV, gamma/E_F 1.863
  smoothed gamma 6.26 meV, ratio 0.455
  Born k_F l 8.53
  charges per screening sphere 0.0214
K=0.5: n 4.00e+18, charges 1.20e+19 cm^-3
  E_F 8.66 meV, screening length 0.966 nm
  gamma 33.21 meV, gamma/E_F 3.836
  smoothed gamma 7.06 meV, ratio 0.815
  Born k_F l 2.64
  charges per screening sphere 0.0453
-- threshold, rough N_c(0) = 4.0e+18 cm^-3
K=0.1: factor paired 1.111, random 1.660
  N_c 4.44e+18 to 6.64e+18 cm^-3
K=0.2: factor paired 1.250, random 2.812
  N_c 5.00e+18 to 1.12e+19 cm^-3
K=0.5: factor paired 2.000, random 18.000
  N_c 8.00e+18 to 7.20e+19 cm^-3
K=0.2, smoothed-potential factor 28.2
variance test: simulated/law 0.9838
-- twist response / level spacing (one valley, model box)
box: N_D a^3 0.15, side 9.28 a, twist 0.3 rad
120 el, 120 don, 0 acc: 0.145 +- 0.010
48 el, 120 don, 72 acc: 0.027 +- 0.003
48 el, 48 don, 0 acc: 0.073 +- 0.005
-- neglected effects
kT/E_F at 4.2 K, K=0.5: 0.042
kT/E_F at 300.0 K, K=0.5: 2.986
Bohr radius with conductivity mass 2.397 nm
donor level: model 31.9, real (rough) 45 meV
hopping with the real level 0.860 meV
pairs at 2.77 nm, K=0.5: gamma times 0.981
ALL CHECKS PASSED
```
